# Racah's factorisation lemma and the parentage coefficients of the f shell: a program that tests the result

```python
"""Racah factorisation of f-shell coefficients of fractional parentage (cfp).

Result under test:  cfp = F(vb Sb; v S) * A(Wb Ub; W U) * B(Ub Lb; U L)
  W, U, L : irreps of SO(7), G2, SO(3); v, S : seniority and spin; b marks the parent
  A, B    : isoscalar factors, found by decomposing products (parent irrep) x (f orbital)
  F       : seniority factor, whose square has a closed form
The cfp itself is computed from Slater determinants. A space with a spin-up and b
spin-down electrons is stored as a matrix (up determinants, down determinants).
Irreps are keyed by integer Casimir codes:
  W code = w1(w1+5)+w2(w2+3)+w3(w3+1),  U code = u1^2+u1u2+u2^2+5u1+4u2.
All numbers are dimensionless.
"""
from functools import lru_cache
from itertools import combinations
import numpy as np
from sympy import Rational
from sympy.physics.wigner import clebsch_gordan, wigner_3j

W_LIST = [(0, 0, 0), (1, 0, 0), (1, 1, 0), (1, 1, 1), (2, 0, 0), (2, 1, 0), (2, 1, 1)]
U_LIST = [(0, 0), (1, 0), (1, 1), (2, 0), (2, 1), (3, 0)]
W_NAME = {w[0]*(w[0]+5) + w[1]*(w[1]+3) + w[2]*(w[2]+1): w for w in W_LIST}
U_NAME = {u[0]**2 + u[0]*u[1] + u[1]**2 + 5*u[0] + 4*u[1]: u for u in U_LIST}
W_CODE = {w: c for c, w in W_NAME.items()}
U_CODE = {u: c for c, u in U_NAME.items()}
LETTER = "SPDFGHIKLMNOQ"
ROOT28 = np.sqrt(28.0)   # L_q = ROOT28 * V^1_q
SO7, G2 = (1, 3, 5), (1, 5)


def text(label):
    return "(" + "".join(str(x) for x in label) + ")"


@lru_cache(maxsize=None)
def cg(j1, m1, j2, m2, j, m):
    """Clebsch-Gordan coefficient; all arguments are doubled integers."""
    h = [Rational(int(x), 2) for x in (j1, j2, j, m1, m2, m)]
    return float(clebsch_gordan(*h))


# Unit tensors on the f orbital, normalised to trace(v^T v) = 1
orbital = {}
for k in SO7:
    orbital[k] = np.array([[[(-1)**(3 - m)*float(wigner_3j(3, k, 3, -m, q, n))
                             for n in range(-3, 4)] for m in range(-3, 4)]
                           for q in range(-k, k + 1)])*np.sqrt(2*k + 1)

leak = max(abs(np.sum(t*(x@y - y@x)))
           for x in orbital[5] for y in orbital[5] for t in orbital[3])
assert leak < 1e-12


def creation(n):
    """Matrices of the seven creation operators from n to n+1 electrons."""
    low = list(combinations(range(7), n))
    high = {c: i for i, c in enumerate(combinations(range(7), n + 1))}
    out = np.zeros((7, len(high), len(low)))
    for j, c in enumerate(low):
        for m in range(7):
            if m not in c:
                out[m, high[tuple(sorted(c + (m,)))], j] = (-1)**sum(p < m for p in c)
    return out


create = [creation(n) for n in range(5)]
hop = [np.zeros((7, 7, 1, 1))]
hop += [np.einsum('rab,pcb->rpac', c, c) for c in create]
wedge = [{k: np.tensordot(orbital[k], e, axes=([1, 2], [0, 1])) for k in SO7}
         for e in hop]


def act(A, B, k, q, psi):
    return A[k][q + k]@psi + psi@B[k][q + k].T


def top_states(A, B, ks, spin=None):
    """States with M_L = L in the product of representations A and B."""
    ma = np.rint(ROOT28*np.diag(A[1][1])).astype(int)
    mb = np.rint(ROOT28*np.diag(B[1][1])).astype(int)
    total = ma[:, None] + mb[None, :]
    ka = {k: sum(g.T@g for g in A[k]) for k in ks}
    kb = {k: sum(g.T@g for g in B[k]) for k in ks}
    out = {}
    for L in range(int(total.max()) + 1):
        I, J = np.nonzero(total == L)
        if len(I) == 0:
            continue
        ii, jj = np.ix_(I, I), np.ix_(J, J)
        same_i, same_j = I[:, None] == I, J[:, None] == J
        K = {k: ka[k][ii]*same_j + kb[k][jj]*same_i
             + 2*sum(a.T[ii]*b[jj] for a, b in zip(A[k], B[k])) for k in ks}
        c2 = K[1] + K[5]
        c7 = c2 + K[3] if 3 in ks else c2
        s2, target = np.zeros_like(c2), 0.0
        if spin is not None:
            up, down = spin
            s = (up - down)/2
            target = s*(s + 1)
            s2 = (down + target)*np.eye(len(I)) - sum(
                hop[up][p, r][ii]*hop[down][r, p][jj]
                for p in range(7) for r in range(7))
        mix = c7 + np.sqrt(2)*c2 + np.sqrt(3)*28*K[1] + np.sqrt(5)*s2
        for x in np.linalg.eigh((mix + mix.T)/2)[1].T:
            e7, e2, e1, es = [x@o@x for o in (c7, c2, K[1], s2)]
            w = int(round(2*e7)) if 3 in ks else 0
            u = int(round(3*e2))
            if (abs(28*e1 - L*(L + 1)) > 1e-6 or abs(es - target) > 1e-6
                    or w > 20 or u > 24):
                continue
            assert abs(3*e2 - u) < 1e-6 and u in U_NAME
            assert 3 not in ks or (abs(2*e7 - w) < 1e-6 and w in W_NAME)
            assert (w, u, L) not in out      # no repetition label is needed here
            psi = np.zeros(total.shape)
            psi[I, J] = x
            out[w, u, L] = psi
    fix_phases(out, A, B, ks)
    return out


def align(states, groups, A, B, k):
    """Fix relative signs of groups by the sign of generator matrix elements."""
    def element(x, y):
        q = x[2] - y[2]
        return 0.0 if abs(q) > k else np.sum(states[x]*act(A, B, k, q, states[y]))
    done, rest = list(groups[0]), list(groups[1:])
    while rest:
        g, e = next((g, e) for g in rest for x in g for y in done
                    for e in [element(x, y)] if abs(e) > 1e-6)
        if e < 0:
            for x in g:
                states[x] = -states[x]
        done += g
        rest = [h for h in rest if h is not g]


def fix_phases(states, A, B, ks):
    for w in sorted({x[0] for x in states}):
        groups = []
        for u in sorted({x[1] for x in states if x[0] == w}):
            labels = sorted(x for x in states if x[:2] == (w, u))
            align(states, [[x] for x in labels], A, B, 5)
            groups.append(labels)
        if 3 in ks:
            align(states, groups, A, B, 3)


@lru_cache(maxsize=None)
def shell(up, down):
    return top_states(wedge[up], wedge[down], SO7, (up, down))


def irrep(up, down, w):
    """Generators of one SO(7) irrep of the shell in the basis (U, L, M)."""
    A, B = wedge[up], wedge[down]
    basis, labels = [], []
    for key, psi in sorted(shell(up, down).items(), key=lambda t: t[0]):
        if key[0] != w:
            continue
        L = key[2]
        for M in range(L, -L - 1, -1):
            basis.append(psi)
            labels.append((key[1], L, M))
            if M > -L:
                psi = np.sqrt(2)*ROOT28*act(A, B, 1, -1, psi)/np.sqrt((L+M)*(L-M+1))
    Q = np.array(basis)
    flat = Q.reshape(len(Q), -1)
    assert np.allclose(flat@flat.T, np.eye(len(Q)), atol=1e-9)
    gens = {k: np.array([flat@(a@Q + Q@b.T).reshape(len(Q), -1).T
                         for a, b in zip(A[k], B[k])]) for k in SO7}
    return gens, labels


components = 0


def couple(gens, labels, ks):
    """Reduced coupling coefficients; every magnetic component is tested."""
    global components
    rows = {}
    for i, (u, L, M) in enumerate(labels):
        rows.setdefault((u, L), []).append((i, M))
    out = {}
    for key, psi in top_states(gens, orbital, ks).items():
        L, out[key] = key[2], {}
        for (ub, lb), members in rows.items():
            use = [(i, M) for i, M in members if abs(L - M) <= 3]
            c = np.array([psi[i, L - M + 3] for i, M in use])
            g = np.array([cg(2*lb, 2*M, 6, 2*(L - M), 2*L, 2*L) for i, M in use])
            reduced = float(np.sum(c*g))
            assert np.allclose(c, reduced*g, atol=1e-8)
            components += len(use)
            out[key][ub, lb] = reduced
    return out


# Isoscalar factors from products, compared between different realisations
A_fac, B_fac = {}, {}
sources = [(1, 1, (0, 0, 0)), (2, 0, (1, 1, 0)), (1, 1, (2, 0, 0)),
           (4, 0, (1, 1, 1)), (3, 1, (2, 1, 1))]
for up, down, wname in sources:
    wb = W_CODE[wname]
    gens, labels = irrep(up, down, wb)
    for ub in sorted({x[0] for x in labels}):
        idx = [i for i, x in enumerate(labels) if x[0] == ub]
        sub = {k: gens[k][:, idx][:, :, idx] for k in G2}
        table = couple(sub, [labels[i] for i in idx], G2)
        for u in {x[1] for x in table}:
            new = {(lb, x[2]): val for x, row in table.items() if x[1] == u
                   for (_, lb), val in row.items()}
            old = B_fac.setdefault((ub, u), new)
            sign = np.sign(sum(new[x]*old[x] for x in new))
            assert all(abs(new[x] - sign*old[x]) < 1e-8 for x in new)
    for (w, u, L), row in couple(gens, labels, SO7).items():
        for ub in {x[0] for x in row}:
            part = {lb: val for (x, lb), val in row.items() if x == ub}
            b = {lb: B_fac.get((ub, u), {}).get((lb, L), 0.0) for lb in part}
            a = sum(part[lb]*b[lb] for lb in part)
            assert all(abs(part[lb] - a*b[lb]) < 1e-8 for lb in part)
            assert abs(a - A_fac.setdefault((wb, ub, w, u), a)) < 1e-8


def seniority(w, twice_s):
    name = W_NAME[w]
    first, second = sum(x > 0 for x in name), sum(x > 1 for x in name)
    return next(a + second for a in (first, 7 - first) if a - second == twice_s)


def weight(N, v, S, vb, Sb):
    """Closed form of the squared seniority factor for l = 3."""
    base = 2*N*(8 - v)*(2*S + 1)
    if vb == v - 1:
        return (16 - v - N)*(S*(v+2*S+2) if Sb < S else (S+1)*(v-2*S))/base
    if vb == v + 1:
        return (N - v)*(S*(18-v+2*S) if Sb < S else (S+1)*(16-v-2*S))/base
    return 0.0


def cfp(up, down, key, pup, pdown, pkey):
    """Parentage coefficient from determinants, using highest components."""
    L, lb = key[2], pkey[2]
    m, S, Sb = L - lb, up - down, pup - pdown
    if abs(m) > 3:
        return 0.0
    g = cg(2*lb, 2*lb, 6, 2*m, 2*L, 2*L)*cg(Sb, Sb, 1, S - Sb, S, S)
    if abs(g) < 1e-12:
        return 0.0
    parent = shell(pup, pdown)[pkey]
    if up == pup + 1:
        image = create[pup][m + 3]@parent
    else:
        image = (-1)**up*parent@create[pdown][m + 3].T
    return float(np.sum(shell(up, down)[key]*image)/(np.sqrt(up + down)*g))


def product(wb, ub, lb, w, u, L):
    return A_fac.get((wb, ub, w, u), 0.0)*B_fac.get((ub, u), {}).get((lb, L), 0.0)


direct, F_fac = {}, {}
worst, worst_norm, worst_pair = 0.0, 0.0, 0.0
for up, down in [(3, 0), (2, 1), (4, 1), (5, 1)]:
    N, tS = up + down, up - down
    parents = [(up - 1, down)] + ([(up, down - 1)] if down else [])
    for key, psi in shell(up, down).items():
        w, u, L = key
        v = seniority(w, tS)
        pair = 0.0
        if down:
            lowered = sum((-1)**(i - 3)*create[up-1][i].T@psi@create[down-1][6-i]
                          for i in range(7))
            pair = np.sum(lowered**2)
        worst_pair = max(worst_pair, abs(pair - (N - v)*(16 - N - v)/4))
        norm = 0.0
        for pu, pd in parents:
            c = {x: cfp(up, down, key, pu, pd, x) for x in shell(pu, pd)}
            norm += sum(val**2 for val in c.values())
            for wb in {x[0] for x in c}:
                ab = {x: product(*x, *key) for x in c if x[0] == wb}
                f = sum(c[x]*ab[x] for x in ab)
                tag = (N, tS, w, pu - pd, wb)
                f0 = F_fac.setdefault(tag, f)
                closed = weight(N, v, tS/2, seniority(wb, pu - pd), (pu - pd)/2)
                assert abs(f - f0) < 1e-8 and abs(f*f - closed) < 1e-8
                for x in ab:
                    formula = np.sign(f0)*np.sqrt(closed)*ab[x]
                    worst = max(worst, abs(c[x] - formula))
                    direct[up, down, key, pu, pd, x] = c[x]
        worst_norm = max(worst_norm, abs(norm - 1))
assert worst < 1e-7 and worst_norm < 1e-8 and worst_pair < 1e-8

print("All values are dimensionless")
print(f"largest V3 part of [V5,V5]: {leak:.1e}")
print(f"magnetic components tested against the lemma: {components}")
print(f"direct cfps compared with F*A*B (zeros included): {len(direct)}")
print(f"largest |direct - F*A*B|: {worst:.1e}")
print(f"largest error of sum of cfp^2: {worst_norm:.1e}")
print(f"largest error of pair-operator eigenvalue: {worst_pair:.1e}")
print("Squared seniority factors: N, daughter v S W; parent v S W; direct, closed")
for (N, tS, w, tSb, wb), f in sorted(F_fac.items()):
    if abs(f) > 1e-8:
        v, vb = seniority(w, tS), seniority(wb, tSb)
        print(f"N={N} v={v} S={tS/2} {text(W_NAME[w])}; v={vb} S={tSb/2} "
              f"{text(W_NAME[wb])}; {f*f:.6f} {weight(N, v, tS/2, vb, tSb/2):.6f}")

w110, w111, w210 = [W_CODE[x] for x in ((1, 1, 0), (1, 1, 1), (2, 1, 0))]
print("SO(7)-G2 factors A for (110) -> (111): parent U, daughter U, A")
for (wb, ub, w, u), a in sorted(A_fac.items()):
    if (wb, w) == (w110, w111) and abs(a) > 1e-8:
        print(f"{text(U_NAME[ub])} -> {text(U_NAME[u])}: {a:+.6f}")

target = (w210, U_CODE[2, 0], 4)
print("f^3 doublet G, W=(210), U=(20): parent; F, A, B; F*A*B, direct, square")
total = 0.0
for pu, pd in [(2, 0), (1, 1)]:
    for x in sorted(shell(pu, pd)):
        c = direct[2, 1, target, pu, pd, x]
        if abs(c) < 1e-8:
            continue
        wb, ub, lb = x
        tSb = pu - pd
        f = np.sign(F_fac[3, 1, w210, tSb, wb])*np.sqrt(
            weight(3, 3, 0.5, seniority(wb, tSb), tSb/2))
        a, b = A_fac[wb, ub, w210, target[1]], B_fac[ub, target[1]][lb, 4]
        total += c*c
        print(f"{tSb+1}{LETTER[lb]} {text(W_NAME[wb])}{text(U_NAME[ub])}; {f:+.6f} "
              f"{a:+.6f} {b:+.6f}; {f*a*b:+.6f} {c:+.6f} {c*c:.6f}")
print(f"sum of squares: {total:.6f}")

gkey, hkey = (w111, U_CODE[2, 0], 4), (w110, U_CODE[1, 1], 5)
c3 = direct[3, 0, gkey, 2, 0, hkey]
c6 = direct[5, 1, gkey, 5, 0, hkey]
print(f"A*B for (110)(11)H -> (111)(20)G: {product(*hkey, *gkey):+.6f}")
print(f"cfp f^3 quartet G from f^2 triplet H: {c3:+.6f}")
print(f"cfp f^6 quintet G (v=4) from f^5 sextet H: {c6:+.6f}")
print(f"squared ratio f^6/f^3: {(c6/c3)**2:.6f}")
print("PASS")
```

Printed output:

```
All values are dimensionless
largest V3 part of [V5,V5]: 1.7e-16
magnetic components tested against the lemma: 5094
direct cfps compared with F*A*B (zeros included): 1179
largest |direct - F*A*B|: 2.4e-14
largest error of sum of cfp^2: 1.4e-14
largest error of pair-operator eigenvalue: 8.0e-15
Squared seniority factors: N, daughter v S W; parent v S W; direct, closed
N=3 v=1 S=0.5 (100); v=0 S=0.0 (000); 0.285714 0.285714
N=3 v=1 S=0.5 (100); v=2 S=0.0 (200); 0.214286 0.214286
N=3 v=1 S=0.5 (100); v=2 S=1.0 (110); 0.500000 0.500000
N=3 v=3 S=0.5 (210); v=2 S=0.0 (200); 0.500000 0.500000
N=3 v=3 S=0.5 (210); v=2 S=1.0 (110); 0.500000 0.500000
N=3 v=3 S=1.5 (111); v=2 S=1.0 (110); 1.000000 1.000000
N=5 v=3 S=1.5 (111); v=2 S=1.0 (110); 0.480000 0.480000
N=5 v=3 S=1.5 (111); v=4 S=1.0 (211); 0.270000 0.270000
N=5 v=3 S=1.5 (111); v=4 S=2.0 (111); 0.250000 0.250000
N=5 v=5 S=1.5 (211); v=4 S=1.0 (211); 0.750000 0.750000
N=5 v=5 S=1.5 (211); v=4 S=2.0 (111); 0.250000 0.250000
N=6 v=4 S=2.0 (111); v=3 S=1.5 (111); 0.500000 0.500000
N=6 v=4 S=2.0 (111); v=5 S=1.5 (211); 0.300000 0.300000
N=6 v=4 S=2.0 (111); v=5 S=2.5 (110); 0.200000 0.200000
N=6 v=6 S=2.0 (210); v=5 S=1.5 (211); 0.800000 0.800000
N=6 v=6 S=2.0 (210); v=5 S=2.5 (110); 0.200000 0.200000
SO(7)-G2 factors A for (110) -> (111): parent U, daughter U, A
(10) -> (00): -1.000000
(10) -> (10): -0.816497
(10) -> (20): -0.471405
(11) -> (10): -0.577350
(11) -> (20): +0.881917
f^3 doublet G, W=(210), U=(20): parent; F, A, B; F*A*B, direct, square
3F (110)(10); -0.707107 -0.881917 -1.000000; -0.623610 -0.623610 0.388889
3P (110)(11); -0.707107 -0.471405 -0.580288; -0.193429 -0.193429 0.037415
3H (110)(11); -0.707107 -0.471405 +0.814411; +0.271470 +0.271470 0.073696
1D (200)(20); -0.707107 +1.000000 +0.611678; -0.432521 -0.432521 0.187075
1G (200)(20); -0.707107 +1.000000 +0.481571; -0.340522 -0.340522 0.115955
1I (200)(20); -0.707107 +1.000000 +0.627646; -0.443813 -0.443813 0.196970
sum of squares: 1.000000
A*B for (110)(11)H -> (111)(20)G: +0.718243
cfp f^3 quartet G from f^2 triplet H: -0.718243
cfp f^6 quintet G (v=4) from f^5 sextet H: -0.321208
squared ratio f^6/f^3: 0.200000
PASS
```
